# Background-Limited Detectivity of Photovoltaic and Photoconductive Detectors: test program

```python
# Result under test: background-limited detectivity
#   D* = (1/E) sqrt(eta / (2 F Phi)),  F = <g^2>/<g>^2   (atomic units)
# E: signal photon energy, eta: quantum efficiency, Phi: background photon flux,
# g: charge delivered to the circuit per absorbed photon (in electron charges).
# Photodiode: F = 1.  Photoconductor with memoryless recombination: F = 2.
# Their detectivities therefore differ by sqrt(2). Spectra are one-sided.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

rng = np.random.default_rng(20240)
q, kB, hbar, c = sc.e, sc.k, sc.hbar, sc.c
hartree = sc.physical_constants["Hartree energy"][0]
bohr = sc.physical_constants["Bohr radius"][0]
time_au = hbar / hartree


# ---------- noise factor from simulated trains of current pulses ----------
def simulated_noise_factor(random_lifetime):
    """Lifetime unit: mean lifetime. Charge is integrated in long windows."""
    rate, window, count = 0.5, 200.0, 20000
    total = window * count
    births = np.sort(rng.uniform(0, total, rng.poisson(rate * total)))
    if random_lifetime:
        lifetimes = rng.exponential(1.0, births.size)
    else:
        lifetimes = np.ones(births.size)
    deaths = np.sort(births + lifetimes)
    edges = window * np.arange(1, count + 1)

    def ramp(times):
        sums = np.concatenate(([0.0], np.cumsum(times)))
        k = np.searchsorted(times, edges)
        return k * edges - sums[k]

    charge = np.diff(ramp(births) - ramp(deaths))
    return charge.var() * rate * window / charge.mean() ** 2


F_random = simulated_noise_factor(True)
F_fixed = simulated_noise_factor(False)
# 20000 windows: about 1 % statistical error, plus 0.5 % from window edges
assert abs(F_random / 2 - 1) < 0.04
assert abs(F_fixed - 1) < 0.04


# ---------- noise factor from the master equation of the carrier number ----------
def master_noise_factor(light, dark, death, omega):
    """Input-referred noise: S_n(omega) / (2 * light * |dn/dG(omega)|^2)."""
    n = np.arange(death.size)
    birth = np.full(death.size, light + dark)
    birth[-1] = 0.0
    logp = np.concatenate(([0.0], np.cumsum(np.log(birth[:-1] / death[1:]))))
    p = np.exp(logp - logp.max())
    p /= p.sum()
    deviation = n - n @ p
    bands = np.zeros((3, n.size), dtype=complex)
    bands[0, 1:] = -death[1:]
    bands[1] = 1j * omega + birth + death
    bands[2, :-1] = -birth[:-1]
    kick = np.zeros(n.size)
    kick[:-1] -= p[:-1]
    kick[1:] += p[:-1]
    rhs = np.column_stack((deviation * p, kick)).astype(complex)
    x = solve_banded((1, 1), bands, rhs)
    spectrum = 4 * (deviation @ x[:, 0]).real
    response = deviation @ x[:, 1]
    return spectrum / (2 * light * abs(response) ** 2)


# frequencies in units of the relaxation rate, which is 1 for each law
frequencies = (0.05, 1.0, 3.0)
n = np.arange(1501.0)
m = np.arange(3201.0)
diode_death = 0.4 * np.exp(m / 400)
diode_death[0] = 0.0
F_linear = [master_noise_factor(1000.0, 0.0, n, w) for w in frequencies]
F_quadratic = [master_noise_factor(500.0, 0.0, n**2 / 2000, w) for w in frequencies]
F_diode = [master_noise_factor(399.6, 0.4, diode_death, w) for w in frequencies]
assert max(abs(f - 2) for f in F_linear) < 1e-5
# nonlinear laws: corrections of order one over the carrier number scale
assert max(abs(f - 2) for f in F_quadratic) < 0.03
assert max(abs(f - 2) for f in F_diode) < 0.03

# ---------- bunched (thermal) light, one strongly occupied mode ----------
occupation, absorb = 2.0, 0.5
photons = rng.geometric(1 / (1 + occupation), 1000000) - 1
absorbed = rng.binomial(photons, absorb)
charge = rng.standard_gamma(absorbed.astype(float))
F_pv_bunched = absorbed.var() / absorbed.mean()
F_pc_bunched = charge.var() * absorbed.mean() / charge.mean() ** 2
x_test = absorb * occupation
assert abs(F_pv_bunched / (1 + x_test) - 1) < 0.02   # sampling error below 1 %
assert abs(F_pc_bunched / (2 + x_test) - 1) < 0.02

# ---------- worked example: rough parameters, GaAs quantum-well detector ----------
eta = 0.20
E_low, E_high, E_signal = 0.135, 0.155, 0.145      # eV
T_scene, T_det = 300.0, 60.0                       # K
half_angle = np.radians(15.0)
side = 30e-6                                       # m
wells, capture = 50, 0.06
period, barrier = 50e-9, 45e-9                     # m
velocity, bias = 1e5, 2.0                          # m/s, V
mass, sheet = 0.067, 3e15                          # electron masses, 1/m^2
area = side**2
gain = 1 / (wells * capture)
lifetime = period / (velocity * capture)


# background flux: series in atomic units against quadrature in SI
def planck_tail(x):
    k = np.arange(1, 200)
    return np.sum(np.exp(-k * x) * (x**2 / k + 2 * x / k**2 + 2 / k**3))


kT_au = kB * T_scene / hartree
x1, x2 = (E * q / (kB * T_scene) for E in (E_low, E_high))
flux_au = (np.sin(half_angle) ** 2 * kT_au**3 * sc.alpha**2 / (4 * np.pi**2)
           * (planck_tail(x1) - planck_tail(x2)))
flux = flux_au / (bohr**2 * time_au)


def cone(angle):
    return quad(lambda t: 2 * np.pi * np.cos(t) * np.sin(t), 0, angle)[0]


density_scale = (kB * T_scene / (hbar * c)) ** 3 / np.pi**2
band_integral = quad(lambda x: x**2 / np.expm1(x), x1, x2)[0]
flux_quad = density_scale * band_integral * c / (4 * np.pi) * cone(half_angle)
assert abs(flux / flux_quad - 1) < 1e-6
energy_integral = quad(lambda x: x**3 / np.expm1(x), 1e-9, 80)[0]
exitance = (density_scale * kB * T_scene * energy_integral
            * c / (4 * np.pi) * cone(np.pi / 2))
assert abs(exitance / (sc.sigma * T_scene**4) - 1) < 1e-6


# detectivity: closed form in atomic units, converted to cm Hz^(1/2) / W
def detectivity(F):
    value_au = np.sqrt(eta / (2 * F * flux_au)) / (E_signal * q / hartree)
    return value_au * bohr * np.sqrt(time_au) / hartree * 100


D_pv, D_pc = detectivity(1), detectivity(2)
R_pv = eta * q / (E_signal * q)
R_pc = R_pv * gain
rate = eta * flux * area
noise_pv = q * np.sqrt(2 * rate)
noise_pc = q * gain * np.sqrt(4 * rate)
# detector chain in SI with the noise factors found numerically above
D_pc_chain = 100 * R_pc * side / (q * gain * np.sqrt(2 * F_linear[0] * rate))
D_pv_chain = 100 * R_pv * side / (q * np.sqrt(2 * F_fixed * rate))
assert abs(D_pc_chain / D_pc - 1) < 1e-5
assert abs(D_pv_chain / D_pv - 1) < 0.03           # sampling error of F_fixed

# ---------- effects left out of the ideal result ----------
# finite capture probability: number of periods crossed is geometric
k = np.arange(1, 3000)
weights = capture * (1 - capture) ** (k - 1)
F_capture = (weights @ k**2) / (weights @ k) ** 2
assert abs(F_capture - (2 - capture)) < 1e-9


# contacts that do not refill, opposite charge fixed: pulse ends at the contact,
# uniform generation (formal case: quantum wells would run empty this way)
def blocked_noise_factor(r):
    mean = quad(lambda y: np.exp(-y / r) * (1 - y), 0, 1, points=[min(r, 0.5)])[0]
    square = quad(lambda y: 2 * y * np.exp(-y / r) * (1 - y), 0, 1,
                  points=[min(r, 0.5)])[0]
    return square / mean**2


F_blocked = blocked_noise_factor(gain)
F_blocked_long = blocked_noise_factor(1e6)
start = rng.uniform(0, 1, 1000000)
pulse = np.minimum(rng.exponential(gain, start.size), start)
assert abs(np.mean(pulse**2) / pulse.mean() ** 2 / F_blocked - 1) < 0.01
assert abs(F_blocked_long - 4 / 3) < 1e-4

# photon bunching in the example band, for a detector of many coherence areas
# (an upper estimate here, where the detector covers only a few)
bunching = eta * quad(lambda x: x**2 / np.expm1(x) ** 2, x1, x2)[0] / band_integral
ratio_bunched = np.sqrt((2 + bunching) / (1 + bunching))

# thermal generation over the barriers, two-dimensional density of states;
# thermally assisted tunnelling is left out, though it is larger at 60 K
dos = mass * sc.m_e / (np.pi * hbar**2)            # 1/(J m^2)


def thermal_state(T):
    kT = kB * T
    mu = kT * np.log(np.expm1(sheet / (dos * kT)))
    return mu, dos * kT * np.log1p(np.exp(-(E_low * q - mu) / kT))


def thermal_ratio(T):
    return wells * thermal_state(T)[1] / lifetime / (eta * flux)


mu, excited = thermal_state(T_det)
kT = kB * T_det
filled = dos * kT * quad(lambda u: 1 / (np.exp(u - mu / kT) + 1), 0, 60)[0]
u0 = E_low * q / kT
tail = dos * kT * quad(lambda v: 1 / (np.exp(v + u0 - mu / kT) + 1), 0, 40,
                       epsabs=0)[0]
assert abs(filled / sheet - 1) < 1e-6
assert abs(tail / excited - 1) < 1e-5
thermal = thermal_ratio(T_det)
T_equal = brentq(lambda T: thermal_ratio(T) - 1, 40, 150)

# Johnson noise with resistance estimated as bias over background current
current = q * gain * rate
johnson = (4 * kT * current / bias) / noise_pc**2

# direct tunnelling between wells: generous attempt rate, semiclassical barrier,
# with the well mass used inside the barrier too
field = bias / (wells * period)
action = 2 * quad(lambda s: np.sqrt(2 * mass * sc.m_e * q
                                    * (E_low - field * barrier * s)),
                  0, 1)[0] * barrier / hbar
tunnel = sheet * E_low * q / sc.h * np.exp(-action) / (gain * eta * flux)
assert max(thermal, johnson, tunnel, bunching) < 0.1

# ---------- printed numbers ----------
print(f"simulated F, random lifetimes: {F_random:.3f}")
print(f"simulated F, equal lifetimes: {F_fixed:.3f}")
print(f"simulated detectivity ratio: {np.sqrt(F_random / F_fixed):.3f}")
print("frequencies / relaxation rate:", *frequencies)
print("master-equation F, linear law:", *[f"{f:.4f}" for f in F_linear])
print("master-equation F, quadratic law:", *[f"{f:.4f}" for f in F_quadratic])
print("master-equation F, open-circuit diode:", *[f"{f:.4f}" for f in F_diode])
print(f"bunching test x = {x_test:.1f}: F diode {F_pv_bunched:.3f}, "
      f"F photoconductor {F_pc_bunched:.3f}")
print(f"quantum efficiency: {eta:.2f}")
print(f"absorption band: {E_low:.3f} to {E_high:.3f} eV")
print(f"signal photon energy: {E_signal:.3f} eV")
print(f"scene temperature: {T_scene:.0f} K, detector: {T_det:.0f} K")
print(f"half-angle of view: {np.degrees(half_angle):.0f} degrees")
print(f"detector side: {side * 1e9:.0f} nm")
print(f"wells: {wells}, capture probability: {capture:.2f}")
print(f"period: {period * 1e9:.0f} nm, barrier: {barrier * 1e9:.0f} nm")
print(f"drift velocity: {velocity * 100:.1e} cm/s, bias: {bias:.1f} V")
print(f"electron mass: {mass:.3f} m_e, sheet density: {sheet / 1e4:.1e} 1/cm2")
print(f"photoconductive gain: {gain:.4f}")
print(f"carrier lifetime: {lifetime * 1e12:.2f} ps")
print(f"background flux in band: {flux / 1e4:.4e} 1/(cm2 s)")
print(f"absorbed photon rate: {rate:.4e} 1/s")
print(f"responsivity, photodiode: {R_pv:.4f} A/W")
print(f"responsivity, photoconductor: {R_pc:.4f} A/W")
print(f"noise, photodiode: {noise_pv:.4e} A/Hz^0.5")
print(f"noise, photoconductor: {noise_pc:.4e} A/Hz^0.5")
print(f"noise-equivalent power, photodiode: {noise_pv / R_pv:.4e} W/Hz^0.5")
print(f"noise-equivalent power, photoconductor: {noise_pc / R_pc:.4e} W/Hz^0.5")
print(f"D*, photodiode: {D_pv:.4e} cm Hz^0.5/W")
print(f"D*, photoconductor: {D_pc:.4e} cm Hz^0.5/W")
print(f"D*, photodiode, converted: {D_pv * 1e8 * q:.4e} angstrom s^0.5/eV")
print(f"D*, photoconductor, converted: {D_pc * 1e8 * q:.4e} angstrom s^0.5/eV")
print(f"ideal detectivity ratio: {D_pv / D_pc:.5f}")
print(f"finite capture: F = {F_capture:.3f}, ratio = {np.sqrt(F_capture):.4f}")
print(f"no refilling: F = {F_blocked:.3f}, ratio = {np.sqrt(F_blocked):.4f}")
print(f"no refilling, opposite charge fixed, long lifetime: F = {F_blocked_long:.4f}")
print(f"bunching x, large-detector limit: {bunching:.2e}, ratio = {ratio_bunched:.5f}")
print(f"chemical potential in well: {mu / q:.5f} eV, kT: {kT / q:.5f} eV")
print(f"over-barrier thermal / optical generation: {thermal:.4f}")
print(f"temperature of equal generation, over-barrier only: {T_equal:.1f} K")
print(f"background photocurrent: {current:.3e} A")
print(f"Johnson / recombination-type noise power: {johnson:.4f}")
print(f"field: {field * 1e-8:.4f} MV/cm")
print(f"direct tunnel current / photocurrent: {tunnel:.1e}")
print("finished without a failed check")
```

Running it gives:

```
simulated F, random lifetimes: 1.961
simulated F, equal lifetimes: 0.982
simulated detectivity ratio: 1.413
frequencies / relaxation rate: 0.05 1.0 3.0
master-equation F, linear law: 2.0000 2.0000 2.0000
master-equation F, quadratic law: 2.0002 2.0002 2.0001
master-equation F, open-circuit diode: 2.0033 2.0030 2.0024
bunching test x = 1.0: F diode 2.003, F photoconductor 3.009
quantum efficiency: 0.20
absorption band: 0.135 to 0.155 eV
signal photon energy: 0.145 eV
scene temperature: 300 K, detector: 60 K
half-angle of view: 15 degrees
detector side: 30000 nm
wells: 50, capture probability: 0.06
period: 50 nm, barrier: 45 nm
drift velocity: 1.0e+07 cm/s, bias: 2.0 V
electron mass: 0.067 m_e, sheet density: 3.0e+11 1/cm2
photoconductive gain: 0.3333
carrier lifetime: 8.33 ps
background flux in band: 1.0333e+16 1/(cm2 s)
absorbed photon rate: 1.8600e+10 1/s
responsivity, photodiode: 1.3793 A/W
responsivity, photoconductor: 0.4598 A/W
noise, photodiode: 3.0901e-14 A/Hz^0.5
noise, photoconductor: 1.4567e-14 A/Hz^0.5
noise-equivalent power, photodiode: 2.2403e-14 W/Hz^0.5
noise-equivalent power, photoconductor: 3.1683e-14 W/Hz^0.5
D*, photodiode: 1.3391e+11 cm Hz^0.5/W
D*, photoconductor: 9.4687e+10 cm Hz^0.5/W
D*, photodiode, converted: 2.1454e+00 angstrom s^0.5/eV
D*, photoconductor, converted: 1.5171e+00 angstrom s^0.5/eV
ideal detectivity ratio: 1.41421
finite capture: F = 1.940, ratio = 1.3928
no refilling: F = 1.784, ratio = 1.3355
no refilling, opposite charge fixed, long lifetime: F = 1.3333
bunching x, large-detector limit: 7.79e-04, ratio = 1.41394
chemical potential in well: 0.01002 eV, kT: 0.00517 eV
over-barrier thermal / optical generation: 0.0134
temperature of equal generation, over-barrier only: 72.7 K
background photocurrent: 9.933e-10 A
Johnson / recombination-type noise power: 0.0078
field: 0.0080 MV/cm
direct tunnel current / photocurrent: 2.8e-08
finished without a failed check
```
